## Appendix: Two consecutive surface steps and the maximum of the intermediate

### 1. Model and result

The model system is a gate-oxide surface that carries metal centres, each with two ligands at the start of a purge. A centre loses its ligands one at a time:

$$
\mathrm{A}\ \xrightarrow{\,k_1\,}\ \mathrm{B}\ \xrightarrow{\,k_2\,}\ \mathrm{C}.
$$

Here A is a centre with two ligands, B a centre with one and C a centre with none. The symbols $A(t)$, $B(t)$ and $C(t)$ denote the numbers of such centres per unit area. The constant $k_1$ refers to the loss of either ligand from A, so it counts both ligands together.

The following premises hold throughout, except where a different initial condition is stated:

- Both steps are first order and irreversible. Released ligands leave the surface and do not return.
- The temperature is constant, and $k_1>0$ and $k_2>0$ do not depend on time or coverage.
- Centres neither arrive nor leave, so $A+B+C=A_0$.
- At $t=0$ every centre is in state A: $A(0)=A_0>0$ and $B(0)=C(0)=0$.

For $k_1\neq k_2$ the intermediate follows

$$
B(t)=A_0\,\frac{k_1}{k_2-k_1}\left(e^{-k_1t}-e^{-k_2t}\right),
$$

and it has a single maximum, with

$$
t_{\max}=\frac{\ln(k_2/k_1)}{k_2-k_1},\qquad
\frac{B_{\max}}{A_0}=\left(\frac{k_1}{k_2}\right)^{k_2/(k_2-k_1)} .
$$

For $k_1=k_2=k$ these become $B=A_0kt\,e^{-kt}$, $t_{\max}=1/k$ and $B_{\max}=A_0/e$. In both cases $C(t)$ has its inflection at $t_{\max}$.

### 2. First derivation: waiting times of a single centre

**The occupation of B.** Follow one centre. Let $T_1$ be the time it spends in A and $T_2$ the time it then spends in B. The two times are independent and exponentially distributed, with probability densities $k_1e^{-k_1t_1}$ and $k_2e^{-k_2t_2}$.

The centre is in state B at time $t$ if the first step came at some time $s\le t$ and the second has not followed within the remaining time $t-s$. The probability of surviving that long in B is $e^{-k_2(t-s)}$. Summing over $s$ gives

$$
p_B(t)=\int_0^t k_1e^{-k_1s}\,e^{-k_2(t-s)}\,ds
=k_1e^{-k_2t}\int_0^t e^{(k_2-k_1)s}\,ds .
$$

For $k_1\ne k_2$ the last integral is $\left(e^{(k_2-k_1)t}-1\right)/(k_2-k_1)$, hence

$$
p_B(t)=\frac{k_1}{k_2-k_1}\left(e^{-k_1t}-e^{-k_2t}\right).
$$

For $k_1=k_2=k$ the integrand is 1 and $p_B=kt\,e^{-kt}$. The expected density of the intermediate is $B=A_0p_B$.

**The maximum.** For $k_1\neq k_2$, differentiation gives

$$
\frac{dp_B}{dt}=\frac{k_1e^{-k_1t}}{k_2-k_1}\left[k_2e^{-(k_2-k_1)t}-k_1\right].
$$

If $k_2>k_1$, the prefactor is positive and the bracket falls from $k_2-k_1>0$ towards $-k_1$. If $k_2<k_1$, the prefactor is negative and the bracket rises without bound from $k_2-k_1<0$. In both cases the derivative changes sign once, from positive to negative. The zero of the bracket lies at

$$
e^{(k_2-k_1)t_{\max}}=\frac{k_2}{k_1}
\quad\Longrightarrow\quad
t_{\max}=\frac{\ln(k_2/k_1)}{k_2-k_1}.
$$

At this time $e^{-k_2t_{\max}}=(k_1/k_2)\,e^{-k_1t_{\max}}$. Inserting this into $p_B$ gives

$$
p_B(t_{\max})=\frac{k_1}{k_2-k_1}\left(1-\frac{k_1}{k_2}\right)e^{-k_1t_{\max}}
=\frac{k_1}{k_2}\,e^{-k_1t_{\max}} .
$$

Since $e^{-k_1t_{\max}}=(k_1/k_2)^{k_1/(k_2-k_1)}$, the exponents add to $1+k_1/(k_2-k_1)=k_2/(k_2-k_1)$, which is the stated maximum.

For equal constants, $dp_B/dt=k(1-kt)e^{-kt}$. This changes sign from positive to negative at $t=1/k$, where $p_B=1/e$.

**The inflection of C.** A centre has reached C by time $t$ if $T_1+T_2\le t$. The probability density of the sum $T_1+T_2$ is the convolution

$$
f(t)=\int_0^t k_1e^{-k_1s}\,k_2e^{-k_2(t-s)}\,ds=k_2\,p_B(t).
$$

Therefore $dC/dt=A_0f=k_2B$. The slope of $C$ rises until $t_{\max}$ and falls afterwards, so the curvature of $C$ changes sign there.

### 3. Second derivation: the ratio of intermediate to reactant

**An equation for the ratio.** This route starts from the rate equations for the densities:

$$
\frac{dA}{dt}=-k_1A,\qquad \frac{dB}{dt}=k_1A-k_2B,\qquad \frac{dC}{dt}=k_2B .
$$

The first gives $A=A_0e^{-k_1t}$, which is positive at every finite time. The ratio $u=B/A$ is therefore defined, and

$$
\frac{du}{dt}=\frac{1}{A}\frac{dB}{dt}-\frac{B}{A^2}\frac{dA}{dt}
=k_1+(k_1-k_2)\,u,\qquad u(0)=0 .
$$

**The condition for the maximum.** The second rate equation can be written as

$$
\frac{dB}{dt}=k_2A\left(\frac{k_1}{k_2}-u\right).
$$

Thus $B$ rises while $u<k_1/k_2$ and falls while $u>k_1/k_2$. The rate $du/dt$ is linear in $u$. It equals $k_1$ at $u=0$ and $k_1^2/k_2$ at $u=k_1/k_2$, so it is positive on the whole interval between them. The ratio therefore reaches $k_1/k_2$ in a finite time. It cannot return through this value, because $du/dt$ is positive there. Hence $B$ has one maximum.

**The time and the height.** The time needed to reach the critical ratio follows by separation of variables:

$$
t_{\max}=\int_0^{k_1/k_2}\frac{du}{k_1+(k_1-k_2)u}
=\frac{1}{k_1-k_2}\ln\frac{k_1^2/k_2}{k_1}
=\frac{\ln(k_2/k_1)}{k_2-k_1}.
$$

For $k_1=k_2=k$ the integrand is $1/k$ and the upper limit is 1, so $t_{\max}=1/k$ without any limiting process. The height is the critical ratio times the remaining reactant:

$$
B_{\max}=\frac{k_1}{k_2}\,A_0e^{-k_1t_{\max}}
=A_0\left(\frac{k_1}{k_2}\right)^{k_2/(k_2-k_1)},
$$

or $A_0/e$ for equal constants. Neither result required $B(t)$.

**The full curve.** For $k_1\neq k_2$ the equation for $u$ has the solution

$$
u(t)=\frac{k_1}{k_1-k_2}\left(e^{(k_1-k_2)t}-1\right).
$$

Multiplication by $A_0e^{-k_1t}$ gives the $B(t)$ of Section 1. For equal constants $u=kt$ and $B=A_0kt\,e^{-kt}$. Finally, $d^2C/dt^2=k_2\,dB/dt$ changes sign at $t_{\max}$, which is the inflection.

### 4. A numerical case and the exchange of the two constants

Take the assumed values $k_1=$ 0.5 s$^{-1}$, $k_2=$ 0.2 s$^{-1}$ and $A_0=$ 2 nm$^{-2}$. The intermediate then peaks at 3.05 s with a density of 1.09 nm$^{-2}$.

Exchanging the two constants leaves $(e^{-k_1t}-e^{-k_2t})/(k_2-k_1)$ unchanged. Hence $B(t)$ is multiplied by $k_2/k_1$ at every time, while $t_{\max}$ stays the same. The product $k_2B$ becomes $k_1(k_2/k_1)B=k_2B$, so $dC/dt$ and, with $C(0)=0$, the whole curve $C(t)$ are unchanged.

| Fractions at $t_{\max}$ | Assumed order | Constants exchanged |
|---|---|---|
| $A/A_0$ | 0.217 | 0.543 |
| $B/A_0$ | 0.543 | 0.217 |
| $C/A_0$ | 0.240 | 0.240 |

Within this model, a record of $C(t)$ therefore cannot tell which step has the larger constant. The height of the maximum of $B$ can: the order with the larger constant first has the higher maximum, by a factor equal to the larger constant divided by the smaller.

### 5. What each route assumes

**The waiting-time route** makes a statement about individual centres. Each step has an exponential waiting time, the two waits of a centre are independent, and all centres share the same $k_1$ and $k_2$. The result is an expected density. Expectations add whether or not different centres are statistically independent, so that independence is not needed.

**The ratio route** makes a statement about densities. They are differentiable functions of time and obey the three rate equations. No distribution of waiting times enters. Division by $A$ is permitted because $A_0>0$.

The premises of the first route imply the rate equations for the expected densities. Differentiating the integral for $p_B$ with respect to its upper limit and its integrand gives

$$
\frac{dp_B}{dt}=k_1e^{-k_1t}-k_2p_B .
$$

**The initial condition** enters the two routes at different places. The first uses it by starting every centre in A, the second by starting the integral at $u=0$. Suppose instead that $B(0)=rA(0)$. If $r\ge k_1/k_2$, then $u>k_1/k_2$ at all later times and $B$ falls for $t>0$. If $0\le r<k_1/k_2$, the integral starts at $u=r$, and for $k_1\ne k_2$

$$
t_{\max}(r)=\frac{1}{k_1-k_2}\ln\frac{k_1/k_2}{1+(1-k_2/k_1)\,r}.
$$

With the constants in their original order and an assumed $r=$ 0.5, the maximum comes at 2.18 s, earlier than the 3.05 s found for $r=0$.